**Missing-rate bounds for KMC catalogues and the omission of exchange on fcc(100)**

A search that stays quiet for a preset time \(t\) bounds the missing escape rate by \(K_m\le L/t\) with \(L=\ln(1/\delta)\) at confidence \(1-\delta\), and a hop-only catalogue on fcc(100) gives \(D/D_0=(1+f)/(1-f)\), where \(D=a^2(k_h+2k_x)\), \(D_0=a^2k_h\) and \(f=k_x/(k_h+k_x)\). Here \(k_h\) and \(k_x\) are the hop and exchange rates per direction, \(a=a_0/\sqrt2\) is the site spacing, \(\kappa\) is the tolerated missing rate, \(r=T_H/T\), and \(\nu_{\min}\) is the smallest allowed prefactor. With simulated event streams the program asserts the quiet probability \(e^{-K_mt}\), the counting bound \(1-\delta^{1/N}\), the Good–Turing identity with its bound \(M/(eT_s)\), and the wrong-stop probabilities for fixed and growing windows. On random catalogues it asserts that \(K_m(T)\le\nu_{\min}(K_m(T_H)/\nu_{\min})^r\) holds, is nearly attained, and can be violated when prefactors fall below \(\nu_{\min}\). With jump vectors found from atom positions and the master equation on a finite lattice it asserts \(D\), \(D/D_0\), the apparent barrier, the crossover temperature and the sublattice decay; KMC tests the burial time and displacement of a tagged adatom, and simulated searches test the coverage of the search times quoted below. For round model parameters at 300 K the output shows \(D/D_0=96.7\) (case A) and 1.42 (case B), with the exchange of case B missed in 1 μs with probability 0.967. If all missing events are symmetric jumps between equivalent sites and no longer than \(a_0\), an error of at most 10% relative to \(D_0\) is certified at confidence 0.95 by a quiet \(3.8\times10^{-4}\) s at 300 K or, for \(\nu_{\min}=10^{12}\) s\(^{-1}\), by a quiet \(3.4\times10^{-8}\) s at 600 K, and a restarted fixed window stops wrongly with probability 0.56 in the equal-rate demonstration.

## Check in Python

```python
# Error of kinetic Monte Carlo from an incomplete event catalogue.
# Symbols: Kk, Km known / missing total escape rate, f = Km/(Kk+Km), delta = 1-confidence,
# L = ln(1/delta); kh, kx hop / exchange rate per direction on fcc(100); a0 cubic constant,
# a = a0/sqrt(2); D full and D0 hop-only diffusivity; r = TH/TL; numin smallest prefactor.
# Under test: P(quiet for t) = exp(-Km t); P(N known events first) = (1-f)^N;
# E[Km] = sum k exp(-k Ts) = E[N1]/Ts <= M/(e Ts) if the catalogue is exactly the set of
# processes seen in Ts (N1 of them once); for restarted quiet windows the length
# ln(j(j+1)/delta)/kappa suffices; Km(TL) <= numin (Km(TH)/numin)^r; D = a^2 (kh+2kx);
# D/D0 = (1+f)/(1-f); apparent barrier, crossover, sublattice memory, burial of a tagged atom.
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import expm_multiply
from scipy.optimize import brentq

rng = np.random.default_rng(7)
kB = constants.k / constants.e
def out(label, value, unit):
    print(f"{label} = {value:.4g} {unit}")
def arr(nu, E, T):
    return nu * np.exp(-E / (kB * T))
def agrees(freq, p, n):  # five binomial standard errors
    return abs(freq - p) < 5 * np.sqrt(p * (1 - p) / n) + 1e-12

a0, T, TH, delta, eps, numin, tmd = 4.0, 300.0, 600.0, 0.05, 0.10, 1e12, 1e-6
nuh, Eh = 1e13, 0.50
cases = {"A": (1e13, 0.40), "B": (1e14, 0.60)}
L, r, a2 = np.log(1 / delta), TH / T, a0**2 / 2

def quiet_freq(Kk, Km, t, n=30000):
    # event-by-event stream: fraction of runs with no unknown event before t
    K = Kk + Km
    nmax = int(K * t + 8 * np.sqrt(K * t) + 20)
    times = np.cumsum(rng.exponential(1 / K, (n, nmax)), axis=1)
    assert times[:, -1].min() > t
    unknown = rng.random((n, nmax)) < Km / K
    return np.mean(~np.any(unknown & (times < t), axis=1))

for Kk, Km in [(20.0, 0.5), (20.0, L), (3.0, 2 * L)]:
    assert agrees(quiet_freq(Kk, Km, 1.0), np.exp(-Km), 30000)
fb = L / (20.0 + L)
assert agrees(quiet_freq(20.0, 20.0 * fb / (1 - fb), 1.0), delta, 30000)
# counting form from two independent clocks
for N in (5, 60):
    fN, n = 1 - delta ** (1 / N), 200000
    assert agrees(np.mean(rng.exponential(1 / fN, n) > rng.gamma(N, 1 / (1 - fN), n)), delta, n)

# Good-Turing
M, Ts, n = 60, 10.0, 20000
k = np.logspace(-3, 2, M)
counts = rng.multinomial(rng.poisson(k.sum() * Ts, n), k / k.sum())
miss, gt = (counts == 0) @ k, (counts == 1).sum(1) / Ts
gt_exact = np.sum(k * np.exp(-k * Ts))
for x in (miss, gt):
    assert abs(x.mean() - gt_exact) < 5 * x.std() / np.sqrt(n)
assert miss.mean() < M / (np.e * Ts)

# restarted quiet windows, kappa = 1
def wrong_stop(rates, window, n=10000):
    first = rng.exponential(1 / rates, (n, len(rates)))
    order = np.argsort(first, axis=1)
    gaps = np.diff(np.take_along_axis(first, order, 1), axis=1, prepend=0.0)
    left = np.cumsum(rates[order][:, ::-1], axis=1)[:, ::-1]
    return np.mean(np.any((gaps > window) & (left > 1.0), axis=1))
Ms, ks = 200, 0.021
j = np.arange(1, Ms + 1)
left_eq = ks * (Ms + 1 - j)
stop = {}
for name, w in (("fixed", L + 0.0 * j), ("growing", np.log(j * (j + 1) / delta))):
    stop[name] = 1 - np.prod(1 - np.exp(-left_eq * w)[left_eq > 1.0])
    sim = wrong_stop(np.full(Ms, ks), w)
    assert abs(sim - stop[name]) < 5 * np.sqrt(stop[name] / 1e4) + 3e-4
assert stop["fixed"] > 5 * delta and stop["growing"] < delta
for rates in (np.array([1.01]), np.full(30, 0.04), np.logspace(-2.5, 0.5, 40)):
    jj = np.arange(1, len(rates) + 1)
    assert wrong_stop(rates, np.log(jj * (jj + 1) / delta)) < delta

# high-temperature bound on random catalogues
def bound_ratio(lo):
    res = []
    for _ in range(20000):
        m = rng.integers(1, 6)
        nu, E = 10 ** rng.uniform(lo, 15, m), rng.uniform(0.2, 1.0, m)
        res.append(arr(nu, E, T).sum() / (numin * (arr(nu, E, TH).sum() / numin) ** r))
    return max(res)
assert 0.95 < bound_ratio(12.0) <= 1 + 1e-9
assert bound_ratio(11.0) > 2

# geometry in units of a0/2: top-layer atoms at i+j even, hollow sites at i+j odd
start = np.array([1, 0])
near = [np.array([x, y]) for x in range(-3, 5) for y in range(-4, 5)]
def nearest(par):
    v = [p - start for p in near if p.sum() % 2 == par and np.any(p != start)]
    d = min(u @ u for u in v)
    return np.array([u for u in v if u @ u == d])
hop, to_atom = nearest(1), nearest(0)
exch = 2 * to_atom  # ejected atom lands opposite the incoming adatom
assert len(hop) == 4 and len(exch) == 4 and all((start + v).sum() % 2 == 1 for v in exch)
R = 44
sites = [(x, y) for x in range(-R, R + 1) for y in range(-R, R + 1) if (x + y) % 2 == 1]
index = {s: i for i, s in enumerate(sites)}
def generator(vecs):
    rows, cols = [], []
    for s, i in index.items():
        for v in vecs:
            d = index.get((s[0] + int(v[0]), s[1] + int(v[1])))
            if d is not None:
                rows.append(d); cols.append(i)
    ns = len(sites)
    return (sparse.csr_matrix((np.ones(len(rows)), (rows, cols)), shape=(ns, ns))
            - len(vecs) * sparse.identity(ns, format="csr"))
GH, GX = generator(hop), generator(exch)
xy = np.array(sites)
r2 = ((xy - start) ** 2).sum(1) * (a0 / 2) ** 2
p0 = np.zeros(len(sites)); p0[index[(1, 0)]] = 1.0
def master(kh, kx):  # returns D, time, population of the other sublattice
    t = 2.0 / (4 * (kh + kx))
    p = expm_multiply((kh * GH + kx * GX) * t, p0)
    assert abs(p.sum() - 1) < 1e-10
    return p @ r2 / (4 * t), t, p[xy[:, 0] % 2 == 0].sum()

kh = arr(nuh, Eh, T)
D0 = a2 * kh
assert abs(master(kh, 0.0)[0] / D0 - 1) < 1e-9
print(f"inputs: a0 = {a0} A, T = {T:.0f} K, TH = {TH:.0f} K, delta = {delta}, eps = {eps}")
print(f"inputs: Eh = {Eh} eV, nuh = {nuh:.0e} 1/s, numin = {numin:.0e} 1/s, MD time = {tmd:.0e} s")
out("kB T", kB * T, "eV"); out("L", L, ""); out("a^2", a2, "A^2")
out("kh", kh, "1/s"); out("Kk = 4 kh", 4 * kh, "1/s")
print(f"D0 = {D0:.4g} A^2/s = {D0*1e-16:.4g} cm^2/s")
for c, (nux, Ex) in cases.items():
    kx = arr(nux, Ex, T)
    f, D = kx / (kh + kx), a2 * (kh + 2 * kx)
    Dm, t, other = master(kh, kx)
    assert abs(Dm / D - 1) < 1e-9 and abs(Dm / D0 * (1 - f) / (1 + f) - 1) < 1e-9
    assert abs((Dm - D0) / Dm - 2 * f / (1 + f)) < 1e-9
    assert abs(other - (1 - np.exp(-8 * kh * t)) / 2) < 1e-9
    Dr, tr, otr = master(kh + 2 * kx, 0.0)
    assert abs(Dr / Dm - 1) < 1e-9 and abs(otr - (1 - np.exp(-8 * (kh + 2 * kx) * tr)) / 2) < 1e-9
    lnD = lambda b: np.log(master(nuh * np.exp(-b * Eh), nux * np.exp(-b * Ex))[0])
    b = 1 / (kB * T)
    Eeff = (kh * Eh + 2 * kx * Ex) / (kh + 2 * kx)
    assert abs(-(lnD(b + 0.02) - lnD(b - 0.02)) / 0.04 - Eeff) < 1e-6
    # KMC of a tagged adatom until it first enters the top layer
    n = 100000
    pos, life, act = np.zeros((n, 2)), np.zeros(n), np.arange(n)
    while act.size:
        life[act] += rng.exponential(1 / (4 * (kh + kx)), act.size)
        ex, d = rng.random(act.size) < f, rng.integers(0, 4, act.size)
        pos[act] += np.where(ex[:, None], to_atom[d], hop[d]) * a0 / 2
        act = act[~ex]
    sq, msd = (pos**2).sum(1), a2 * (kh / kx + 0.5)
    assert abs(sq.mean() - msd) < 5 * sq.std() / np.sqrt(n)
    assert abs(life.mean() * 4 * kx - 1) < 5 / np.sqrt(n)
    print(f"case {c}: Ex = {Ex} eV, nux = {nux:.0e} 1/s")
    out(f"{c} kx", kx, "1/s"); out(f"{c} f", f, "")
    print(f"{c} D = {D:.4g} A^2/s = {D*1e-16:.4g} cm^2/s")
    print(f"{c} D/D0 = {D/D0:.4g}, (D-D0)/D = {1-D0/D:.4g}")
    out(f"{c} Eeff", Eeff, "eV")
    print(f"{c} sublattice decay: true {8*kh:.4g} 1/s, refitted hop {8*(kh+2*kx):.4g} 1/s")
    print(f"{c} burial: time {1/(4*kx):.4g} s, MSD {msd:.4g} A^2")
    out(f"{c} P(exchange missed in MD time at T)", np.exp(-4 * kx * tmd), "")
    out(f"{c} mean time to first exchange at TH", 1 / (4 * arr(nux, Ex, TH)), "s")
nux, Ex = cases["B"]
Tc = (Ex - Eh) / (kB * np.log(2 * nux / nuh))
root = brentq(lambda x: master(arr(nuh, Eh, x), arr(nux, Ex, x))[0]
              / master(arr(nuh, Eh, x), 0.0)[0] - 2, 250, 700, xtol=1e-8)
assert abs(root - Tc) < 1e-5
out("B crossover Tc (D = 2 D0)", Tc, "K")
out("B D/D0 at TH", 1 + 2 * arr(nux, Ex, TH) / arr(nuh, Eh, TH), "")

# search time that certifies (D-D0)/D0 <= eps, with end-to-end coverage
kappa = 2 * eps * kh
tstar, tH = L / kappa, (L / numin) * (numin / kappa) ** (1 / r)
kx_edge = kh * brentq(lambda u: master(kh, u * kh)[0] / D0 - 1 - eps, 1e-3, 1.0, xtol=1e-12)
assert agrees(quiet_freq(4 * kh, 4 * kx_edge, tstar), delta, 30000)
khH = arr(nuh, Eh, TH)
E1 = brentq(lambda E: np.log(arr(numin, E, T) / (4 * kx_edge)), 0.1, 1.5)
assert agrees(quiet_freq(4 * khH, arr(numin, E1, TH), tH), delta, 30000)
E4 = brentq(lambda E: np.log(arr(numin, E, T) / kx_edge), 0.1, 1.5)
assert quiet_freq(4 * khH, 4 * arr(numin, E4, TH), tH) < delta / 2
fstar = eps / (2 + eps)
assert abs(kx_edge / (kh + kx_edge) - fstar) < 1e-8
out("quiet MD time at T: bound on Km", L / tmd, "1/s")
out("quiet MD time at T: bound on f", L / (4 * kh * tmd + L), "")
out("quiet MD time at T: bound on (D-D0)/D0", 2 * L / (4 * kh * tmd), "")
out("kappa", kappa, "1/s"); out("f*", fstar, "")
out("t* at T", tstar, "s"); out("mean hops in t*", 4 * kh * tstar, "")
out("N known events for f*", np.ceil(np.log(delta) / np.log(1 - fstar)), "")
out("r", r, ""); out("kh at TH", khH, "1/s"); out("tH*", tH, "s")
out("mean hops in tH*", 4 * khH * tH, ""); out("t*/tH*", tstar / tH, "")
out("barrier of worst-case process at numin", E1, "eV")
print(f"stopping demo: M = {Ms} rates of {ks} kappa each")
print(f"P(wrong stop): fixed window {stop['fixed']:.4g}, growing window {stop['growing']:.3g}")
print(f"Good-Turing demo: M = {M}, rates {k[0]:.0e}..{k[-1]:.0e} 1/s log-spaced, Ts = {Ts} s")
print(f"E[Km]: exact {gt_exact:.4g}, simulated {miss.mean():.4g}, N1/Ts {gt.mean():.4g} 1/s")
out("M/(e Ts)", M / (np.e * Ts), "1/s")
print("tests ok")
```

Printed output:

```
inputs: a0 = 4.0 A, T = 300 K, TH = 600 K, delta = 0.05, eps = 0.1
inputs: Eh = 0.5 eV, nuh = 1e+13 1/s, numin = 1e+12 1/s, MD time = 1e-06 s
kB T = 0.02585 eV
L = 2.996 
a^2 = 8 A^2
kh = 3.984e+04 1/s
Kk = 4 kh = 1.594e+05 1/s
D0 = 3.188e+05 A^2/s = 3.188e-11 cm^2/s
case A: Ex = 0.4 eV, nux = 1e+13 1/s
A kx = 1.907e+06 1/s
A f = 0.9795 
A D = 3.083e+07 A^2/s = 3.083e-09 cm^2/s
A D/D0 = 96.71, (D-D0)/D = 0.9897
A Eeff = 0.401 eV
A sublattice decay: true 3.188e+05 1/s, refitted hop 3.083e+07 1/s
A burial: time 1.311e-07 s, MSD 4.167 A^2
A P(exchange missed in MD time at T) = 0.0004871 
A mean time to first exchange at TH = 5.725e-11 s
case B: Ex = 0.6 eV, nux = 1e+14 1/s
B kx = 8326 1/s
B f = 0.1728 
B D = 4.52e+05 A^2/s = 4.52e-11 cm^2/s
B D/D0 = 1.418, (D-D0)/D = 0.2947
B Eeff = 0.5295 eV
B sublattice decay: true 3.188e+05 1/s, refitted hop 4.52e+05 1/s
B burial: time 3.003e-05 s, MSD 42.28 A^2
B P(exchange missed in MD time at T) = 0.9672 
B mean time to first exchange at TH = 2.74e-10 s
B crossover Tc (D = 2 D0) = 387.4 K
B D/D0 at TH = 3.891 
quiet MD time at T: bound on Km = 2.996e+06 1/s
quiet MD time at T: bound on f = 0.9495 
quiet MD time at T: bound on (D-D0)/D0 = 37.59 
kappa = 7969 1/s
f* = 0.04762 
t* at T = 0.0003759 s
mean hops in t* = 59.91 
N known events for f* = 62 
r = 2 
kh at TH = 6.312e+08 1/s
tH* = 3.356e-08 s
mean hops in tH* = 84.73 
t*/tH* = 1.12e+04 
barrier of worst-case process at numin = 0.4821 eV
stopping demo: M = 200 rates of 0.021 kappa each
P(wrong stop): fixed window 0.5555, growing window 8.58e-06
Good-Turing demo: M = 60, rates 1e-03..1e+02 1/s log-spaced, Ts = 10.0 s
E[Km]: exact 0.5078, simulated 0.5089, N1/Ts 0.5047 1/s
M/(e Ts) = 2.207 1/s
tests ok
```
